# Estimating the midgap density of metal-induced states at a silicon contact: test program

```python
"""Metal-induced gap states: test of the estimate D = n_s / E_d.

n_s : interface atoms per area;  E_d : dielectric (average) gap.
The estimate puts one state per interface atom, both spins counted, in E_d.
gamma : metal coupling; the self-energy on the broken-bond hybrid is -i*gamma.
g(E)  : Green function of that hybrid in the uncoupled semiconductor.
Chains with two alternating bonds (s strong, w weak) test the counting rules.
A silicon (111) slab in the sp3s* tight-binding model tests the estimate.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag, null_space

pi = np.pi


# ---------- chains: explicit complex spectra against closed formulas ----------
def chain_levels(onsite, bonds, gamma):
    """Complex levels of a finite chain whose first site touches the metal."""
    h = np.diag(onsite).astype(complex)
    h += np.diag(bonds, 1) + np.diag(bonds, -1)
    h[0, 0] -= 1j * gamma
    return np.linalg.eigvals(h)


def trace_density(energy, levels):
    energy = np.atleast_1d(energy)
    return -np.sum(1 / (energy[:, None] - levels), axis=1).imag / pi


def gap_count(levels, half_gap):
    """Integral of the density over the gap; the sine map tames the edges."""
    x, weight = np.polynomial.legendre.leggauss(400)
    theta = x * pi / 2
    dens = trace_density(half_gap * np.sin(theta), levels)
    return np.sum(weight * pi / 2 * half_gap * np.cos(theta) * dens)


s_bond, w_bond = 4.0, 2.0
n_odd = 401
bonds = np.where(np.arange(n_odd - 1) % 2 == 0, w_bond, s_bond)
end_weight = 1 - (w_bond / s_bond) ** 2
chain_rows = []
for gamma in (1.0, 4.0, 12.0):
    lev = chain_levels(np.zeros(n_odd), bonds, gamma)
    count = gap_count(lev, s_bond - w_bond)
    middle = trace_density(0.0, lev)[0]
    # finite chain length shifts the band-edge phase by order 1/length
    assert abs(count - (1 - 2 / pi * np.arctan(gamma / s_bond))) < 0.02
    assert abs(middle * pi * gamma * end_weight - 1) < 1e-6
    chain_rows.append((gamma, count, middle))
matched_product = 2 * chain_rows[1][2] * 2 * (s_bond - w_bond)
assert abs(matched_product - 4 / (pi * (1 + w_bond / s_bond))) < 1e-5

ionic_counts = []
for gamma in (1.5, 6.0):
    site = np.where(np.arange(400) % 2 == 0, 2.0, -2.0)
    lev = chain_levels(site, np.full(399, 3.0), gamma)
    ionic_counts.append(gap_count(lev, 2.0))
    assert abs(ionic_counts[-1] - 0.5) < 0.02

# ---------- silicon: sp3s* model, orbitals s, x, y, z, s* (eV) ----------
onsite = np.array([-4.2, 1.715, 1.715, 1.715, 6.685])
V_SS, V_XX, V_XY, V_SP, V_XP = -8.3, 1.715, 4.575, 5.7292, 5.3749
signs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
bond_vec = signs / 4                       # in lattice constants


def bond_matrix(sg):
    m = np.zeros((5, 5))
    m[0, 0] = V_SS
    m[1:4, 1:4] = V_XY * np.outer(sg, sg)
    m[[1, 2, 3], [1, 2, 3]] = V_XX
    m[0, 1:4], m[1:4, 0] = V_SP * sg, -V_SP * sg
    m[4, 1:4], m[1:4, 4] = V_XP * sg, -V_XP * sg
    return m / 4


bond_mats = np.array([bond_matrix(sg) for sg in signs])


def bulk_bands(k):
    ab = np.einsum('mj,jab->mab', np.exp(1j * k @ bond_vec.T), bond_mats)
    h = np.zeros((len(k), 10, 10), complex)
    h[:, :5, 5:] = ab
    h[:, 5:, :5] = ab.conj().transpose(0, 2, 1)
    h += np.diag(np.tile(onsite, 2))
    return np.linalg.eigvalsh(h)


line = np.zeros((401, 3))
line[:, 0] = np.linspace(0, 2 * pi, 401)
line_bands = bulk_bands(line)
val_top, cond_bottom = line_bands[:, 3].max(), line_bands[:, 4].min()
fund_gap = cond_bottom - val_top
midgap = (cond_bottom + val_top) / 2
assert 1.05 < fund_gap < 1.30

hyb_up = np.array([1, 1, 1, 1, 0]) / 2     # broken bond facing the metal
hyb_down = np.array([1, -1, -1, -1, 0]) / 2
gamma_si = abs(hyb_up @ bond_mats[0] @ hyb_down)
top_basis = np.column_stack([null_space(hyb_up[None, :]), hyb_up])
bottom_basis = null_space(hyb_down[None, :])


def slab(k, nb):
    """(111) slab; far surface saturated, last basis orbital = hybrid."""
    h = np.zeros((10 * nb, 10 * nb), complex)
    inner = np.einsum('j,jab->ab', np.exp(1j * bond_vec[1:] @ k),
                      bond_mats[1:])
    for m in range(nb):
        b, a = 10 * m, 10 * m + 5
        h[a:a + 5, b:b + 5] = inner
        if m < nb - 1:
            h[a:a + 5, b + 10:b + 15] = bond_mats[0]
    h = h + h.conj().T + np.diag(np.tile(onsite, 2 * nb))
    basis = block_diag(bottom_basis, np.eye(10 * nb - 10), top_basis)
    return basis.T @ h @ basis


cell = np.array([bond_vec[1] - bond_vec[2], bond_vec[2] - bond_vec[3]])
recip = 2 * pi * np.linalg.pinv(cell).T


def k_mesh(n):
    f = (np.arange(n) + 0.5) / n
    return np.array([u * recip[0] + v * recip[1] for u in f for v in f])


def solve_slabs(n, nb):
    return [np.linalg.eigh(slab(k, nb)) for k in k_mesh(n)]


def density(solutions, energy, sigma):
    """Semiconductor-side density per atom and eV, both spins."""
    total = 0.0
    for e, c in solutions:
        weight = abs(c[-1]) ** 2
        g = np.sum(weight / (energy - e))
        g2 = np.sum(weight / (energy - e) ** 2)
        total -= 2 / pi * (sigma * g2 / (1 - sigma * g)).imag
    return total / len(solutions)


NK, NB = 10, 12
ks = k_mesh(NK)
sols = solve_slabs(NK, NB)
d_mid = density(sols, midgap, -1j * gamma_si)
d_small = density(solve_slabs(6, 9), midgap, -1j * gamma_si)
assert abs(d_small / d_mid - 1) < 0.10     # mesh and thickness

# direct inversion, saturated-level count, local gaps and depth profile
normal = np.ones(3) / np.sqrt(3)
kappa = 2 * pi * np.sqrt(3) * np.arange(60) / 60
direct, extra, local_gaps, counts, vertical = 0.0, 0.0, [], [], []
profile = np.zeros(NB)
for k, (e, c) in zip(ks, sols):
    h = slab(k, NB)
    levels = np.linalg.eigvalsh(h[:-1, :-1])
    assert np.sum(levels < midgap) == 4 * NB - 1
    assert np.sum(levels > midgap) == 6 * NB - 1
    absorb = np.zeros(len(h))
    absorb[-1] = gamma_si
    eye = np.eye(len(h))
    inv = np.linalg.inv(midgap * eye - h + 1j * np.diag(absorb))
    direct -= 2 / pi * np.trace(inv).imag / len(ks)
    absorb[-5:-1] = 0.1 * gamma_si         # other orbitals of that atom
    inv = np.linalg.inv(midgap * eye - h + 1j * np.diag(absorb))
    extra -= 2 / pi * np.trace(inv).imag / len(ks)

    bands = bulk_bands(k + kappa[:, None] * normal)
    ev, ec = bands[:, 3].max(), bands[:, 4].min()
    local_gaps.append(ec - ev)
    vertical.append(np.mean(bands[:, 4] - bands[:, 3]))
    weight = abs(c[-1]) ** 2
    phase = [np.arctan(gamma_si * np.sum(weight / (x - e))) for x in (ev, ec)]
    poles = np.sum((e > ev) & (e < ec))
    counts.append(2 * (poles + (phase[0] - phase[1]) / pi))

    column = c @ (c[-1].conj() / (midgap - e))
    g = column[-1].real
    local = 2 * gamma_si / pi * abs(column) ** 2 / (1 + (gamma_si * g) ** 2)
    local = np.concatenate([[0.0], local])  # saturated far orbital
    profile += local.reshape(NB, 10).sum(axis=1)[::-1] / len(ks)
assert abs(direct / d_mid - 1) < 1e-6
assert abs(profile.sum() / direct - 1) < 1e-6
mean_count, mean_gap = np.mean(counts), np.mean(local_gaps)
mean_vertical = np.mean(vertical)
assert 0.4 < mean_count < 2.0
assert mean_gap > fund_gap

# ---------- the estimate ----------
a_nm, eps = 0.543, 11.7
a_m = a_nm * 1e-9
n_s = 4 / (np.sqrt(3) * (a_nm * 1e-7) ** 2)               # cm^-2
area = np.linalg.norm(np.cross(cell[0], cell[1])) * (a_nm * 1e-7) ** 2
assert abs(n_s * area - 1) < 1e-12
plasma = const.hbar * np.sqrt(32 / a_m ** 3 * const.e ** 2
                              / (const.epsilon_0 * const.m_e)) / const.e
diel_gap = plasma / np.sqrt(eps - 1)
assert 0.6 < mean_vertical / diel_gap < 1.4
estimate = n_s / diel_gap
model = n_s * d_mid
assert 1 / 3 < model / estimate < 3
assert abs(np.log(model / estimate)) < abs(np.log(model * fund_gap / n_s))

# ---------- neglected effects ----------
half = n_s * density(sols, midgap, -0.5j * gamma_si)
double = n_s * density(sols, midgap, -2j * gamma_si)
assert all(1 / 5 < x / estimate < 5 for x in (half, double))


def metal_sigma(offset):
    """End of a metal chain with hopping and contact bond = gamma_si."""
    return (offset - 1j * np.sqrt(4 * gamma_si ** 2 - offset ** 2)) / 2


band_up = n_s * density(sols, midgap, metal_sigma(4.0))
band_down = n_s * density(sols, midgap, metal_sigma(-4.0))
kt = const.k * 300 / const.e
step = 0.05
d_plus = density(sols, midgap + step, -1j * gamma_si)
d_minus = density(sols, midgap - step, -1j * gamma_si)
thermal = pi ** 2 / 6 * kt ** 2 * (d_plus + d_minus - 2 * d_mid) \
    / step ** 2 / d_mid
quarter = [n_s * density(sols, val_top + f * fund_gap, -1j * gamma_si)
           for f in (0.25, 0.75)]
spacing = a_nm / np.sqrt(3)
decay = 3 * spacing / np.log(profile[1] / profile[4])

U = "1e14 /(eV cm^2)"
print(f"Chain bonds s, w: {s_bond:.1f}, {w_bond:.1f} eV")
print(f"Chain gap: {2 * (s_bond - w_bond):.1f} eV")
print(f"Chain end-state weight Z: {end_weight:.3f}")
for gamma, count, middle in chain_rows:
    print(f"Chain gamma {gamma:.1f} eV: count per spin {count:.3f}, "
          f"midgap density per spin {middle:.4f} /eV")
print(f"Matched chain, midgap density (2 spins) x gap: {matched_product:.3f}")
print("Ionic chain (site +-2 eV, bond 3 eV), count per spin at gamma "
      f"1.5 and 6 eV: {ionic_counts[0]:.3f}, {ionic_counts[1]:.3f}")
print(f"Si lattice constant (rough): {a_nm:.3f} nm")
print(f"Si relative permittivity (rough): {eps:.1f}")
print(f"Si(111) interface atoms n_s: {n_s / 1e14:.2f} 1e14 /cm^2")
print(f"Valence plasma energy: {plasma:.2f} eV")
print(f"Dielectric gap E_d: {diel_gap:.2f} eV")
print(f"ESTIMATE n_s/E_d: {estimate / 1e14:.2f} {U}")
print(f"ESTIMATE in SI-style units: {estimate * 1e4:.2e} /(eV m^2)")
print(f"n_s / fundamental gap, for contrast: {n_s / fund_gap / 1e14:.2f} {U}")
print(f"Tight-binding fundamental gap: {fund_gap:.3f} eV")
print(f"Midgap energy above valence top: {midgap - val_top:.3f} eV")
print(f"Mean vertical gap, bands 4 to 5: {mean_vertical:.2f} eV")
print(f"Mean local gap over interface zone: {mean_gap:.2f} eV")
print(f"Matched coupling gamma: {gamma_si:.2f} eV")
print(f"States in local gap per atom, 2 spins: {mean_count:.3f}")
print(f"Slab: {NB} bilayers, {NK} x {NK} wave vectors")
print(f"Smaller slab and mesh, change: {100 * (d_small / d_mid - 1):.2f} %")
print(f"Tight-binding midgap density, 2 spins: {model / 1e14:.2f} {U}")
print(f"Tight-binding / estimate: {model / estimate:.2f}")
print(f"Density at 1/4 and 3/4 of gap: {quarter[0] / 1e14:.2f}, "
      f"{quarter[1] / 1e14:.2f} {U}")
print(f"Bilayer spacing: {spacing:.4f} nm")
print("Share of midgap density in bilayers 1, 2, 3: "
      + ", ".join(f"{100 * x / profile.sum():.1f}" for x in profile[:3])
      + " %")
print(f"Decay length of density, bilayers 2 to 5: {decay:.3f} nm")
print(f"Half coupling: {half / 1e14:.2f} {U}")
print(f"Double coupling: {double / 1e14:.2f} {U}")
print(f"Metal band centre 4 eV below midgap: {band_up / 1e14:.2f} {U}")
print(f"Metal band centre 4 eV above midgap: {band_down / 1e14:.2f} {U}")
print(f"Other orbitals coupled at 10 % of gamma: {n_s * extra / 1e14:.2f} {U}")
print(f"Thermal energy at 300 K: {kt:.4f} eV")
print(f"Thermal averaging, relative change: {100 * thermal:.3f} %")
print("PASS")
```

Printed output:

```
Chain bonds s, w: 4.0, 2.0 eV
Chain gap: 4.0 eV
Chain end-state weight Z: 0.750
Chain gamma 1.0 eV: count per spin 0.843, midgap density per spin 0.4244 /eV
Chain gamma 4.0 eV: count per spin 0.498, midgap density per spin 0.1061 /eV
Chain gamma 12.0 eV: count per spin 0.204, midgap density per spin 0.0354 /eV
Matched chain, midgap density (2 spins) x gap: 0.849
Ionic chain (site +-2 eV, bond 3 eV), count per spin at gamma 1.5 and 6 eV: 0.498, 0.499
Si lattice constant (rough): 0.543 nm
Si relative permittivity (rough): 11.7
Si(111) interface atoms n_s: 7.83 1e14 /cm^2
Valence plasma energy: 16.60 eV
Dielectric gap E_d: 5.08 eV
ESTIMATE n_s/E_d: 1.54 1e14 /(eV cm^2)
ESTIMATE in SI-style units: 1.54e+18 /(eV m^2)
n_s / fundamental gap, for contrast: 6.69 1e14 /(eV cm^2)
Tight-binding fundamental gap: 1.171 eV
Midgap energy above valence top: 0.586 eV
Mean vertical gap, bands 4 to 5: 3.59 eV
Mean local gap over interface zone: 2.49 eV
Matched coupling gamma: 4.70 eV
States in local gap per atom, 2 spins: 0.586
Slab: 12 bilayers, 10 x 10 wave vectors
Smaller slab and mesh, change: 0.02 %
Tight-binding midgap density, 2 spins: 1.73 1e14 /(eV cm^2)
Tight-binding / estimate: 1.12
Density at 1/4 and 3/4 of gap: 1.69, 1.87 1e14 /(eV cm^2)
Bilayer spacing: 0.3135 nm
Share of midgap density in bilayers 1, 2, 3: 92.6, 5.7, 1.2 %
Decay length of density, bilayers 2 to 5: 0.229 nm
Half coupling: 3.40 1e14 /(eV cm^2)
Double coupling: 0.87 1e14 /(eV cm^2)
Metal band centre 4 eV below midgap: 1.61 1e14 /(eV cm^2)
Metal band centre 4 eV above midgap: 1.54 1e14 /(eV cm^2)
Other orbitals coupled at 10 % of gamma: 2.82 1e14 /(eV cm^2)
Thermal energy at 300 K: 0.0259 eV
Thermal averaging, relative change: 0.054 %
PASS
```
